**Silicon: all-electron and effective-core Hartree-Fock compared**

The program computes the ionization energy $I=E({}^2P)-E({}^3P)$ and the s-p excitation energy $X=E({}^5S)-E({}^3P)$ of silicon in uncontracted Gaussian bases. LANL2DZ is compared with non-relativistic all-electron Hartree-Fock and BFD with spin-free X2C Hartree-Fock. $J$ and $K$ are Coulomb and exchange matrices, $f$ is half the occupation of an open orbital, and $a$, $b$ are the open-shell coupling constants.

The program asserts that the energy functional agrees with explicit determinants and, for the non-relativistic and both effective-core models, with an independent ROHF solver. In the all-electron $^3P$ and $^2P$ terms that solver may split the core $2p$ shell and lie slightly lower. Further assertions cover the frozen-orbital formulas, potential matrix elements and one exchange integral by radial quadrature, the relativistic shifts by first-order perturbation theory (asserted only to 0.02 eV, which exceeds the shift of $I$; the printed values agree within 0.001 eV), and the stability of the non-relativistic and effective-core values of $I$ and $X$ in a second basis; the X2C reference is computed in one basis only. No upper limit is imposed on the errors of the potentials in $I$ and $X$. The output shows errors in $I$ and $X$ of +0.21 and −0.44 eV for LANL2DZ, and of +0.02 and −0.11 eV for BFD.

## Verification by program

```python
"""Silicon: all-electron versus effective-core-potential (ECP) Hartree-Fock.

Result under test: the errors that two ten-electron-core potentials, LANL2DZ
(shape-consistent) and BFD (energy-consistent), make in the ionization energy
I = E(Si+ 2P) - E(Si 3P) and the s-p excitation X = E(Si 3s3p3 5S) - E(Si 3P),
and the split of the error of X into physical parts. LANL2DZ is compared with
non-relativistic (NR), BFD with scalar X2C all-electron (AE) atoms.

Symbols: Dc, Do = closed and open-shell densities; J, K = Coulomb and exchange
matrices; f = half the occupation of an open orbital; a, b = open-shell
coupling constants; h = one-electron matrix. Radial functions do not depend
on m or spin. Energies are in hartree unless converted to eV.
"""
import numpy as np
from scipy import constants
from scipy.integrate import simpson, cumulative_trapezoid
from pyscf import gto, scf

EV = constants.physical_constants["Hartree energy in eV"][0]
ALPHA = constants.fine_structure

# valence closed (s,p), open (s,p), f, a, b, spin-up open m components (s,p)
STATES = {
    "3P": ((1, 0), (0, 1), 1 / 3, 3 / 4, 3 / 2, (0, 2)),
    "2P": ((1, 0), (0, 1), 1 / 6, 0.0, 0.0, (0, 1)),
    "5S": ((0, 0), (1, 1), 1 / 2, 1.0, 2.0, (1, 3)),
}
CHARGE_SPIN = {"3P": (0, 2), "2P": (1, 1), "5S": (0, 4)}


def load_potential(names):
    """Load one potential that may be listed under several spellings."""
    for name in names:
        try:
            data = gto.basis.load_ecp(name, "Si")
        except Exception:
            continue
        if data:
            return data
    raise RuntimeError("potential not found: " + names[0])


def even_tempered(start, ratio, largest):
    count = int(np.floor(np.log(largest / start) / np.log(ratio))) + 1
    return start * ratio ** np.arange(count)


class Atom:
    def __init__(self, ecp=None, relativistic=False, start=0.03, ratio=2.0,
                 valence_max=100.0):
        s_max, p_max = (2e6, 1e3) if ecp is None else (valence_max,) * 2
        self.basis = [[0, [float(x), 1.0]]
                      for x in even_tempered(start, ratio, s_max)]
        self.basis += [[1, [float(x), 1.0]]
                       for x in even_tempered(start, ratio, p_max)]
        self.ecp = ecp
        self.mol = self.molecule(0, 2)
        mol = self.mol
        self.ncore = (2, 1) if ecp is None else (0, 0)
        self.exponents = [
            np.array([mol.bas_exp(i)[0] for i in range(mol.nbas)
                      if mol.bas_angular(i) == l]) for l in (0, 1)]
        ns, npf = map(len, self.exponents)
        self.index = [[np.arange(ns)],
                      [ns + 3 * np.arange(npf) + m for m in range(3)]]
        if relativistic:
            self.h = scf.RHF(mol).sfx2c1e().get_hcore(mol)
        else:
            self.h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
        if ecp is not None:
            self.h = self.h + mol.intor("ECPscalar")
        self.eri = mol.intor("int2e", aosym="s8")
        overlap = mol.intor("int1e_ovlp")
        self.frame = []
        for l in (0, 1):
            w, v = np.linalg.eigh(self.block(overlap, l))
            self.frame.append((v / np.sqrt(w)) @ v.T)

    def molecule(self, charge, spin):
        ecp = {} if self.ecp is None else {"Si": self.ecp}
        return gto.M(atom="Si 0 0 0", basis={"Si": self.basis}, ecp=ecp,
                     charge=charge, spin=spin, verbose=0)

    def block(self, matrix, l):
        i = self.index[l][0]
        return matrix[np.ix_(i, i)]

    def jk(self, densities):
        return scf.hf.dot_eri_dm(self.eri, np.array(densities), hermi=1)

    def density(self, orbitals, components=(1, 3)):
        """Unit occupation of the given radial orbitals for the first m's."""
        d = np.zeros_like(self.h)
        for l in (0, 1):
            for m in range(components[l]):
                i = self.index[l][m]
                d[np.ix_(i, i)] += orbitals[l] @ orbitals[l].T
        return d


def diis(focks, errors):
    n = len(focks)
    b = np.zeros((n + 1, n + 1))
    b[:n, :n] = [[x @ y for y in errors] for x in errors]
    b[:n, :n] /= max(b[:n, :n].max(), 1e-300)
    b[n, :n] = b[:n, n] = 1.0
    rhs = np.zeros(n + 1)
    rhs[n] = 1.0
    weights = np.linalg.lstsq(b, rhs, rcond=None)[0][:n]
    return sum(w * x for w, x in zip(weights, focks))


def hartree_fock(atom, state, frozen=None):
    """Return energy, radial orbitals, open-p and last closed-s energies."""
    val_closed, n_open, f, a, b, _ = STATES[state]
    if frozen is None:
        h, frame, constant, ncore = atom.h, atom.frame, 0.0, atom.ncore
        guess = np.asarray(scf.hf.init_guess_by_minao(atom.mol))
        j, k = atom.jk([guess])
        start = h + j[0] - k[0] / 2
        c = [np.linalg.eigh(x.T @ atom.block(start, l) @ x)[1]
             for l, x in enumerate(frame)]
    else:
        h, frame, constant = frozen
        ncore = (0, 0)
        c = [np.eye(x.shape[1]) for x in frame]
    nc = [ncore[l] + val_closed[l] for l in (0, 1)]
    focks, errors = [], []
    for _ in range(150):
        orb = [frame[l] @ c[l] for l in (0, 1)]
        dc = 2 * atom.density([orb[l][:, :nc[l]] for l in (0, 1)])
        do = 2 * f * atom.density(
            [orb[l][:, nc[l]:nc[l] + n_open[l]] for l in (0, 1)])
        (jc, jo), (kc, ko) = atom.jk([dc, do])
        fc = h + jc + jo - (kc + ko) / 2
        fo = h + jc - kc / 2 + a * jo - b * ko / 2
        energy = constant + 0.5 * np.sum(dc * (h + fc) + do * (h + fo))
        effective, error = [], []
        eps_s = None
        for l in (0, 1):
            mc = orb[l].T @ atom.block(fc, l) @ orb[l]
            mo = orb[l].T @ atom.block(fo, l) @ orb[l]
            cl = slice(0, nc[l])
            op = slice(nc[l], nc[l] + n_open[l])
            vi = slice(nc[l] + n_open[l], None)
            m = mc.copy()
            m[op, op], m[op, vi], m[vi, op] = mo[op, op], mo[op, vi], mo[vi, op]
            m[cl, op] = (mc[cl, op] - f * mo[cl, op]) / (1 - f)
            m[op, cl] = m[cl, op].T
            weight = np.zeros(len(m))
            weight[cl], weight[op] = 2.0, 1.0
            fock = c[l] @ m @ c[l].T
            proj = (c[l] * weight) @ c[l].T
            effective.append(fock.ravel())
            error.append((fock @ proj - proj @ fock).ravel())
            if l == 1:
                eps_p = mo[nc[1], nc[1]]
            elif nc[0] > 0:
                eps_s = mc[nc[0] - 1, nc[0] - 1]
        focks.append(np.concatenate(effective))
        errors.append(np.concatenate(error))
        # the energy error is quadratic in this orbital gradient
        if np.abs(errors[-1]).max() < 5e-6:
            return energy, orb, eps_p, eps_s
        focks, errors = focks[-8:], errors[-8:]
        mixed = diis(focks, errors)
        n0 = c[0].size
        for l, part in enumerate((mixed[:n0], mixed[n0:])):
            fock = part.reshape(c[l].shape)
            c[l] = np.linalg.eigh((fock + fock.T) / 2)[1]
    raise RuntimeError("Hartree-Fock did not converge: " + state)


def determinant_density(atom, orb, state):
    """Spin-up and spin-down densities of one high-spin determinant."""
    val_closed, n_open, _, _, _, components = STATES[state]
    nc = [atom.ncore[l] + val_closed[l] for l in (0, 1)]
    down = atom.density([orb[l][:, :nc[l]] for l in (0, 1)])
    up = down + atom.density(
        [orb[l][:, nc[l]:nc[l] + n_open[l]] for l in (0, 1)], components)
    return up, down


def determinant_energy(atom, orb, state):
    up, down = determinant_density(atom, orb, state)
    j, k = atom.jk([up, down])
    total = up + down
    return (np.sum(atom.h * total) + 0.5 * np.sum((j[0] + j[1]) * total)
            - 0.5 * np.sum(k[0] * up + k[1] * down))


def differences(results):
    ground = results["3P"][0]
    return np.array([results[s][0] - ground for s in ("2P", "5S")]) * EV


def core_field(atom, orb):
    """One-electron matrix felt by valence electrons, and core energy."""
    core = 2 * atom.density([orb[l][:, :atom.ncore[l]] for l in (0, 1)])
    j, k = atom.jk([core])
    h_valence = atom.h + j[0] - k[0] / 2
    return h_valence, 0.5 * np.sum(core * (atom.h + h_valence))


def excitation_parts(atom, orb):
    """One-electron, Coulomb, exchange parts of frozen-orbital X; Ksp, Kpp."""
    vectors = []
    for l, m in ((0, 0), (1, 0), (1, 1)):
        v = np.zeros(len(atom.h))
        v[atom.index[l][m]] = orb[l][:, atom.ncore[l]]
        vectors.append(v)
    s, px, py = vectors
    h_valence, _ = core_field(atom, orb)
    j, k = atom.jk([np.outer(s, s), np.outer(px, px)])
    one = px @ h_valence @ px - s @ h_valence @ s
    coulomb = -s @ j[0] @ s - px @ j[0] @ px + 2 * py @ j[1] @ py
    ksp, kpp = px @ k[0] @ px, py @ k[1] @ py
    return np.array([one, coulomb, -ksp - 2 * kpp]) * EV, ksp * EV, kpp * EV


r = np.geomspace(1e-5, 40.0, 6000)


def radial(atom, orb, l):
    """Valence radial function u(r) = r R(r), positive in its tail."""
    coef = orb[l][:, atom.ncore[l]]
    u = sum(c * gto.gto_norm(l, x) * r ** (l + 1) * np.exp(-x * r * r)
            for c, x in zip(coef, atom.exponents[l]))
    return u * np.sign(u[np.searchsorted(r, 3.0)])


def node_count(u):
    signs = np.sign(u[np.abs(u) > 0.01])
    return int(np.sum(signs[1:] != signs[:-1]))


def first_order_relativity(atom, orb, state):
    """Mass-velocity plus nuclear Darwin energy of a non-relativistic state."""
    val_closed, n_open, _, _, _, components = STATES[state]
    energy = 0.0
    for l in (0, 1):
        closed = atom.ncore[l] + val_closed[l]
        x = atom.exponents[l][:, None]
        norm = np.array([gto.gto_norm(l, y) for y in x[:, 0]])
        # radial part of the Laplacian acting on each Gaussian, times r
        laplacian = (norm[:, None] * r ** (l + 1) * np.exp(-x * r * r)
                     * (4 * x * x * r * r - 2 * x * (2 * l + 3)))
        for i in range(closed + n_open[l]):
            electrons = 2 * (2 * l + 1) if i < closed else components[l]
            coef = orb[l][:, i]
            p4 = simpson((coef @ laplacian) ** 2, x=r)
            at_nucleus = (coef @ norm) ** 2 if l == 0 else 0.0
            energy += electrons * ALPHA ** 2 / 8 * (14 * at_nucleus - p4)
    return energy


lanl = load_potential(["lanl2dz"])
bfd = load_potential(["bfd-pp", "bfdpp", "bfd", "bfd-vdz"])
assert lanl[0] == 10 and bfd[0] == 10

atoms = {"AE-NR": Atom(), "AE-X2C": Atom(relativistic=True),
         "LANL2DZ": Atom(lanl), "BFD": Atom(bfd)}
results = {name: {s: hartree_fock(atom, s) for s in STATES}
           for name, atom in atoms.items()}
diff = {name: differences(res) for name, res in results.items()}
pairs = {"LANL2DZ": "AE-NR", "BFD": "AE-X2C"}
errors = {p: diff[p] - diff[q] for p, q in pairs.items()}

for name, ecp in (("LANL2DZ", lanl), ("BFD", bfd)):
    for channel, powers in ecp[1]:
        label = {-1: "local", 0: "s-local", 1: "p-local"}.get(channel, channel)
        for n, terms in enumerate(powers):
            for t in terms:
                print(f"{name} {label}: n={n} zeta={t[0]:.7f} c={t[1]:.7f} a.u.")
for name in ("AE-NR", "BFD"):
    e = atoms[name].exponents
    title = "All-electron" if name == "AE-NR" else "ECP"
    print(f"{title} basis: {len(e[0])} s to {e[0].max():.4g}, "
          f"{len(e[1])} p to {e[1].max():.4g} bohr^-2")
for name, res in results.items():
    print(f"{name} E(3P,2P,5S) = "
          + ", ".join(f"{res[s][0]:.6f}" for s in STATES) + " hartree")
for name, res in results.items():
    print(f"{name}: I={diff[name][0]:.4f} X={diff[name][1]:.4f} "
          f"eps3s={res['3P'][3] * EV:.4f} eps3p={res['3P'][2] * EV:.4f} eV")
for p, q in pairs.items():
    print(f"{p} minus {q}: dI={errors[p][0]:+.4f} dX={errors[p][1]:+.4f} eV")

# Energy functional against explicit determinants; frozen-orbital ionization.
for name, atom in atoms.items():
    res = results[name]
    for state in STATES:
        explicit = determinant_energy(atom, res[state][1], state)
        assert abs(explicit - res[state][0]) < 1e-7, (name, state)
    frozen_ion = determinant_energy(atom, res["3P"][1], "2P") - res["3P"][0]
    assert abs(frozen_ion + res["3P"][2]) < 1e-7
    assert frozen_ion * EV > diff[name][0]

# Independent restricted open-shell solver for all three terms. With all
# electrons it may split the core 2p shell in 3P and 2P and so lie lower.
equal_gap, split_gap = 0.0, 0.0
for name in ("AE-NR", "LANL2DZ", "BFD"):
    atom = atoms[name]
    for state, (charge, spin) in CHARGE_SPIN.items():
        mf = scf.ROHF(atom.molecule(charge, spin))
        mf.conv_tol = 1e-10
        mf.max_cycle = 150
        guess = None if state == "5S" else np.array(
            determinant_density(atom, results[name][state][1], state))
        gap = results[name][state][0] - mf.kernel(dm0=guess)
        assert mf.converged, (name, state)
        if name == "AE-NR" and state != "5S":
            assert -1e-6 < gap < 1e-3, (name, state, gap)
            split_gap = max(split_gap, gap)
        else:
            assert abs(gap) < 1e-6, (name, state, gap)
            equal_gap = max(equal_gap, abs(gap))

# Radial functions, exchange integral, semilocal matrix elements, parts of X.
u = {name: [radial(atom, results[name]["3P"][1], l) for l in (0, 1)]
     for name, atom in atoms.items()}
exchange, parts = {}, {}
for name, atom in atoms.items():
    orb = results[name]["3P"][1]
    for l in (0, 1):
        assert abs(simpson(u[name][l] ** 2, x=r) - 1) < 1e-5
    frozen_parts, ksp, kpp = excitation_parts(atom, orb)
    exchange[name] = (ksp, kpp)
    frozen_x = (determinant_energy(atom, orb, "5S")
                - results[name]["3P"][0]) * EV
    assert abs(frozen_parts.sum() - frozen_x) < 1e-5, (name, frozen_x)
    relaxation = diff[name][1] - frozen_x
    assert relaxation < 0
    parts[name] = np.append(frozen_parts, relaxation)
    product = u[name][0] * u[name][1]
    inner = cumulative_trapezoid(product * r, r, initial=0.0)
    slater_g1 = 2 * simpson(product * inner / r ** 2, x=r)
    assert abs(slater_g1 * EV / 3 - ksp) < 1e-3
    if atom.ecp is not None:
        matrix = atom.mol.intor("ECPscalar")
        for l in (0, 1):
            potential = np.zeros_like(r)
            for channel, powers in atom.ecp[1]:
                if channel in (-1, l):
                    for n, terms in enumerate(powers):
                        for t in terms:
                            potential += t[1] * r ** (n - 2.0) * np.exp(
                                -t[0] * r * r)
            quadrature = simpson(u[name][l] ** 2 * potential, x=r)
            v = orb[l][:, 0]
            assert abs(quadrature - v @ atom.block(matrix, l) @ v) < 1e-5

nodes = {name: [node_count(x) for x in u[name]] for name in atoms}
assert nodes["AE-NR"] == [2, 1] and nodes["AE-X2C"] == [2, 1]
assert nodes["LANL2DZ"] == [0, 0] and nodes["BFD"] == [0, 0]
tail = {p: [np.abs(u[p][l] - u[q][l])[r > 2.0].max() for l in (0, 1)]
        for p, q in pairs.items()}
assert max(max(x) for x in tail.values()) < 0.05

for p, q in pairs.items():
    d = parts[p] - parts[q]
    print(f"{p} dX parts: one-el {d[0]:+.4f}, Coulomb {d[1]:+.4f}, "
          f"exchange {d[2]:+.4f}, relax {d[3]:+.4f} eV")
for name in atoms:
    print(f"{name}: nodes 3s,3p={nodes[name][0]},{nodes[name][1]} "
          f"Ksp={exchange[name][0]:.4f} Kpp={exchange[name][1]:.4f} eV")
for p in pairs:
    print(f"{p} max |du| beyond 2 bohr: 3s {tail[p][0]:.4f}, "
          f"3p {tail[p][1]:.4f} bohr^-1/2")

# Core relaxation: keep the neutral-atom core and relax only the valence.
core_relaxation = {}
for name in ("AE-NR", "AE-X2C"):
    atom, res = atoms[name], results[name]
    orb = res["3P"][1]
    h_valence, constant = core_field(atom, orb)
    frame = [orb[l][:, atom.ncore[l]:] for l in (0, 1)]
    fixed = {s: hartree_fock(atom, s, (h_valence, frame, constant))
             for s in STATES}
    assert abs(fixed["3P"][0] - res["3P"][0]) < 1e-7
    core_relaxation[name] = differences(fixed) - diff[name]
    assert core_relaxation[name].min() > -1e-5
    print(f"{name} frozen core minus relaxed: dI={core_relaxation[name][0]:+.5f}"
          f" dX={core_relaxation[name][1]:+.5f} eV")
largest_error = max(np.abs(e).max() for e in errors.values())
largest_core = max(x.max() for x in core_relaxation.values())
assert largest_error > largest_core, (largest_error, largest_core)

# Scalar relativity: Dirac 1s energy and first-order perturbation theory.
lowest = [np.linalg.eigvalsh(atoms[n].frame[0].T
          @ atoms[n].block(atoms[n].h, 0) @ atoms[n].frame[0])[0]
          for n in ("AE-NR", "AE-X2C")]
x2c_shift = lowest[1] - lowest[0]
dirac_shift = (np.sqrt(1 - (14 * ALPHA) ** 2) - 1) / ALPHA ** 2 + 14 ** 2 / 2
assert abs(x2c_shift / dirac_shift - 1) < 0.02
relativistic_shift = diff["AE-X2C"] - diff["AE-NR"]
assert relativistic_shift[1] > 0
first = {s: first_order_relativity(atoms["AE-NR"], results["AE-NR"][s][1], s)
         for s in STATES}
perturbative = np.array([first[s] - first["3P"] for s in ("2P", "5S")]) * EV
print(f"X2C minus NR: dI={relativistic_shift[0]:+.4f} "
      f"dX={relativistic_shift[1]:+.4f} eV")
print(f"First-order relativity: dI={perturbative[0]:+.4f} "
      f"dX={perturbative[1]:+.4f} eV")
print(f"Z=14 1s shift: X2C {x2c_shift:.5f}, Dirac {dirac_shift:.5f} hartree")
# higher orders and the finite basis at the nucleus limit this agreement
assert np.abs(perturbative - relativistic_shift).max() < 0.02

# Denser, wider exponent sets.
basis_change = {}
for name, ecp in (("AE-NR", None), ("LANL2DZ", lanl), ("BFD", bfd)):
    other = Atom(ecp, start=0.02, ratio=1.85, valence_max=400.0)
    new = differences({s: hartree_fock(other, s) for s in STATES})
    basis_change[name] = np.abs(new - diff[name]).max()
    assert basis_change[name] < 0.002, (name, basis_change[name])
print("Largest basis change of I or X: " + ", ".join(
    f"{n} {x:.5f}" for n, x in basis_change.items()) + " eV")
print(f"ROHF check: equal cases {equal_gap:.1e}, "
      f"split-core lowering {split_gap:.1e} hartree")
print("verified")
```

Output:

```
LANL2DZ local: n=1 zeta=505.3137693 c=-10.0000000 a.u.
LANL2DZ local: n=2 zeta=103.2221026 c=-84.9236087 a.u.
LANL2DZ local: n=2 zeta=23.4569248 c=-30.3299410 a.u.
LANL2DZ local: n=2 zeta=6.7505693 c=-12.1049046 a.u.
LANL2DZ local: n=2 zeta=2.1603140 c=-1.8945408 a.u.
LANL2DZ s-local: n=0 zeta=689.4910719 c=3.0000000 a.u.
LANL2DZ s-local: n=1 zeta=114.1728510 c=60.5206833 a.u.
LANL2DZ s-local: n=2 zeta=35.7424336 c=201.3086137 a.u.
LANL2DZ s-local: n=2 zeta=9.4529586 c=65.9399745 a.u.
LANL2DZ s-local: n=2 zeta=2.2543590 c=19.0300789 a.u.
LANL2DZ p-local: n=0 zeta=88.9379355 c=5.0000000 a.u.
LANL2DZ p-local: n=1 zeta=76.7773538 c=6.6413817 a.u.
LANL2DZ p-local: n=2 zeta=56.1480987 c=247.5972416 a.u.
LANL2DZ p-local: n=2 zeta=21.1874014 c=129.3715380 a.u.
LANL2DZ p-local: n=2 zeta=6.8277276 c=47.4617107 a.u.
LANL2DZ p-local: n=2 zeta=2.1001192 c=11.7376574 a.u.
BFD local: n=1 zeta=1.8072106 c=4.0000000 a.u.
BFD local: n=2 zeta=2.5004323 c=-13.0672559 a.u.
BFD local: n=3 zeta=9.9963309 c=7.2288425 a.u.
BFD s-local: n=2 zeta=2.2668640 c=21.2053161 a.u.
BFD p-local: n=2 zeta=2.1165966 c=15.4369360 a.u.
All-electron basis: 26 s to 1.007e+06, 16 p to 983 bohr^-2
ECP basis: 12 s to 61.44, 12 p to 61.44 bohr^-2
AE-NR E(3P,2P,5S) = -288.854238, -288.573007, -288.762914 hartree
AE-X2C E(3P,2P,5S) = -289.458995, -289.178176, -289.365793 hartree
LANL2DZ E(3P,2P,5S) = -3.677417, -3.388615, -3.602319 hartree
BFD E(3P,2P,5S) = -3.678588, -3.397096, -3.589483 hartree
AE-NR: I=7.6527 X=2.4851 eps3s=-14.6898 eps3p=-8.0849 eV
AE-X2C: I=7.6415 X=2.5361 eps3s=-14.7399 eps3p=-8.0733 eV
LANL2DZ: I=7.8587 X=2.0435 eps3s=-14.4981 eps3p=-8.2807 eV
BFD: I=7.6598 X=2.4247 eps3s=-14.7236 eps3p=-8.0799 eV
LANL2DZ minus AE-NR: dI=+0.2060 dX=-0.4415 eV
BFD minus AE-X2C: dI=+0.0183 dX=-0.1115 eV
LANL2DZ dX parts: one-el -0.5326, Coulomb +0.2156, exchange -0.1340, relax +0.0095 eV
BFD dX parts: one-el +0.0394, Coulomb -0.0695, exchange -0.0709, relax -0.0105 eV
AE-NR: nodes 3s,3p=2,1 Ksp=2.1263 Kpp=0.5418 eV
AE-X2C: nodes 3s,3p=2,1 Ksp=2.1249 Kpp=0.5416 eV
LANL2DZ: nodes 3s,3p=0,0 Ksp=2.2178 Kpp=0.5631 eV
BFD: nodes 3s,3p=0,0 Ksp=2.1737 Kpp=0.5526 eV
LANL2DZ max |du| beyond 2 bohr: 3s 0.0031, 3p 0.0084 bohr^-1/2
BFD max |du| beyond 2 bohr: 3s 0.0047, 3p 0.0007 bohr^-1/2
AE-NR frozen core minus relaxed: dI=+0.00026 dX=+0.00344 eV
AE-X2C frozen core minus relaxed: dI=+0.00026 dX=+0.00352 eV
X2C minus NR: dI=-0.0112 dX=+0.0511 eV
First-order relativity: dI=-0.0111 dX=+0.0507 eV
Z=14 1s shift: X2C -0.25703, Dirac -0.25706 hartree
Largest basis change of I or X: AE-NR 0.00004, LANL2DZ 0.00019, BFD 0.00009 eV
ROHF check: equal cases 4.3e-10, split-core lowering 7.8e-05 hartree
verified
```
